**Screening length in Mg-doped GaN: response to doping, temperature and compensation**

**Model and screening length**

A p-type GaN layer contains N_A = 10¹⁹ cm⁻³ magnesium acceptors at T = 300 K. The junction normal lies along the c axis, for which the static dielectric constant is 10.4 (300 K; listed by Ioffe Institute), and ε is this value times ε₀. The valence band is modelled as one parabolic band with an assumed density-of-states mass of 1.5 electron masses. The acceptor level lies an assumed Δ = 0.17 eV above the band edge E_v, with an assumed degeneracy factor g = 4. These parameters and ε are assumed independent of temperature and doping. Electrons in the conduction band are left out.

Let q > 0 be the elementary charge, k the Boltzmann constant, p the hole density and η = (E_v − E_F)/kT. With Fermi–Dirac integrals F_j normalised by 1/Γ(j+1), and f the fraction of acceptors that are ionised,

p = N_v F_1/2(η),  N_v = 2(mkT/2πħ²)^(3/2),
f = 1/[1 + g exp(Δ/kT + η)].

If N_D compensating donors are present, all ionised, the charge density is ρ = q(p + N_D − N_A f). It vanishes in the neutral bulk, where the potential φ is set to zero.

At equilibrium E_F is constant and a potential φ lowers E_v by qφ, so η changes by −qφ/kT. Since dF_1/2/dη = F_−1/2 and df/dη = −f(1 − f), expanding ρ to first order for q|φ| ≪ kT turns Poisson's equation φ″ = −ρ/ε into φ″ = φ/L², with

L² = εkT/(q²S),  S = N_v F_−1/2(η) + N_A f(1 − f).

The decaying solution is φ ∝ exp(−x/L), with x measured into the neutral side. The second term in S is the response of the acceptor occupation.

If the acceptor charge is fixed, the second term is absent and L² = (εkT/q²p) F_1/2/F_−1/2. This has two limits:

- For exp(η) ≪ 1, both integrals tend to exp(η), and L becomes the Debye length, L_D² = εkT/(q²p).
- For η ≫ 1, F_1/2 → 4η^(3/2)/(3√π) and F_−1/2 → 2η^(1/2)/√π. This gives the Thomas–Fermi value, L² = 2ε(E_v − E_F)/(3q²p).

**Starting state**

For exp(η) ≪ 1, eliminating η gives the mass-action law

p f/(1 − f) = K,  K = (N_v/g) exp(−Δ/kT).

Without donors, neutrality requires p = N_A f, hence p² + Kp − KN_A = 0 and S = p(2 − f). The positive root is p = 3.93 × 10¹⁷ cm⁻³, which means that 3.93 % of the acceptors are ionised. The screening length is L = 4.39 nm, while the Debye length of the holes alone is 6.15 nm.

**Question**

Starting each time from this state, how does L respond to the following changes?

(a) N_A is made four times larger.
(b) T is raised to 400 K.
(c) Donors of density N_D = 10¹⁸ cm⁻³ are added at fixed N_A.
(d) The acceptor charge is held at its bulk value while the holes still respond to φ.

Finally, (e): how does the answer to (b) change for a degenerate hole gas of fixed density?

**Prediction by reasoning**

For f ≪ 1 the mass-action law without donors gives p ≈ √(KN_A), and S ≈ 2p. Predictions (a) to (d) follow from these two relations or from their extension to donors.

(a) Four times as many acceptors give twice as many holes, because the ionised fraction halves. S doubles, so L falls by the factor 1/√2. In general L ∝ N_A^(−1/4) in this limit.

(b) Two effects compete. The factor kT in L² lengthens the tail, while thermal ionisation raises S and shortens it. With K ∝ T^(3/2) exp(−Δ/kT), and with T′ the new temperature,

L′/L ≈ (T′/T)^(1/8) exp[(Δ/4k)(1/T′ − 1/T)].

The exponential wins here, and L falls.

(c) Donors remove holes, which suggests a longer tail. They also ionise acceptors, whose occupation then responds more strongly. For f ≪ 1 and N_D ≪ N_A, the mass-action law becomes p(p + N_D) ≈ p₀², where p₀ is the hole density before compensation. Solving for p gives

S ≈ 2p + N_D = √(N_D² + 4p₀²).

The gain in acceptor response exceeds the loss in hole response, so L falls:

L′/L ≈ [1 + N_D²/(4p₀²)]^(−1/4).

(d) Holes and acceptors contribute equally to S when f ≪ 1. Removing the acceptor part halves S, and L rises by √2.

(e) With a fixed background charge and η ≫ 1, the Thomas–Fermi formula applies. At fixed p, E_v − E_F tends to ħ²(3π²p)^(2/3)/(2m), which does not contain T. The response to temperature therefore vanishes in this limit.

**Calculation**

Now f is kept finite. With donors, neutrality reads p + N_D = N_A f, and the mass-action law becomes

p² + (N_D + K)p − K(N_A − N_D) = 0,
S = p + (p + N_D)(1 − f).

The positive root gives p, then f and S follow. For (b), K is evaluated at the new temperature. For (d), S is replaced by p, so L′/L = √(2 − f).

| Change | L′/L by reasoning | L′/L calculated | L′ (nm) |
|---|---|---|---|
| (a) fourfold N_A | 0.707 | 0.700 | 3.08 |
| (b) higher T | 0.687 | 0.712 | 3.13 |
| (c) added donors | 0.786 | 0.827 | 3.63 |
| (d) fixed acceptor charge | 1.41 | 1.40 | 6.15 |

All four signs are as predicted, and the estimates agree with the calculated ratios to within a tenth. In (c) the hole density drops to 1.27 × 10¹⁷ cm⁻³, yet the screening length becomes shorter.

For (e), take an assumed hole density of 10²¹ cm⁻³ balanced by fixed charge. Solving p = N_v F_1/2(η) at both temperatures and inserting η in the fixed-charge formula gives L′/L = 1.004. The Debye formula at the same fixed density would give √(T′/T) = 1.155.

**Small changes at any ionised fraction**

The uncompensated, nondegenerate case also has closed local exponents. Neutrality and mass action give K = N_A f²/(1 − f), while S = N_A f(2 − f). At fixed N_A,

d ln K = (2 − f) df/[f(1 − f)],
d ln S = 2(1 − f) df/[f(2 − f)],

so d ln S/d ln K = 2(1 − f)²/(2 − f)². Since d ln K/d ln T = 3/2 + Δ/kT and L² ∝ T/S,

∂ ln L/∂ ln T = 1/2 − [(1 − f)/(2 − f)]² (3/2 + Δ/kT).

S/N_A depends on K and N_A through K/N_A alone. Hence d ln S/d ln N_A at fixed K is 1 − 2(1 − f)²/(2 − f)², and

∂ ln L/∂ ln N_A = −(2 − f²)/[2(2 − f)²].

In the starting state the exponents are −1.44 for temperature and −0.260 for acceptor density. A one percent rise in T thus shortens L by about 1.44 percent, and a one percent rise in N_A shortens it by about 0.260 percent.

As f → 1 at fixed Δ/kT, the exponents tend to +1/2 and −1/2, those of the Debye length with p = N_A. The temperature response therefore changes sign between the weakly ionised starting state and full ionisation, while the doping response keeps its sign.